# Testing a Schottky-emission fit against the permittivity it implies: a numerical check

```python
# Result under test: for Schottky emission with uniform field V/d,
#   ln I = const + S sqrt(V),  S = sqrt(coul/(eps d))/kT,
# so eps = coul/(d (kT S)^2); d = 10 nm, T = 300 K, S = 20 gives eps near 0.54.
# Symbols: coul = e^2/(4 pi eps0) in eV nm, d = film thickness in nm,
# eps = relative permittivity, V = voltage, kT = thermal energy in eV,
# S = slope of ln current against root voltage.
# Energies are in eV and lengths in nm, so a field in V/nm is a force in eV/nm.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.optimize import minimize_scalar

coul = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
hbar2_over_m = sc.hbar**2 / (sc.m_e * sc.e) * 1e18
hartree = sc.physical_constants["Hartree energy in eV"][0]
bohr = sc.physical_constants["Bohr radius"][0] * 1e9
d, T, S = 10.0, 300.0, 20.0
kT = sc.k * T / sc.e

# Rough typical values for a titanium dioxide film
eps_opt, eps_static, phi = 6.0, 30.0, 1.0
mass_main, mass_light, breakdown = 1.0, 0.4, 1.0   # breakdown in MV/cm
volts = np.linspace(np.sqrt(0.1), np.sqrt(0.5), 9)**2
v_low, v_high = volts[0], volts[-1]


def fitted_slope(log_current):
    return np.polyfit(np.sqrt(volts), log_current, 1)[0]


def lowering(field, eps):
    return np.sqrt(coul * field / eps)


def top_position(field, eps):
    return 0.5 * np.sqrt(coul / (eps * field))


# Main result, evaluated in atomic units
eps_app = 1 / ((d / bohr) * (kT / hartree)**2 * (S * np.sqrt(hartree))**2)
slope_vacuum = np.sqrt(coul / d) / kT
slope_opt = slope_vacuum / np.sqrt(eps_opt)

# Induced surface charge: screening inside the metal, and the image force
x0, depth = 1.3, 0.7
screen = quad(lambda r: x0 * r / (x0**2 + r**2)**1.5
              / np.hypot(r, depth), 0, np.inf)[0]
force = quad(lambda r: x0**2 * r / (x0**2 + r**2)**3, 0, np.inf)[0]
assert np.isclose(screen, 1 / (x0 + depth), rtol=1e-6)
assert np.isclose(force, 1 / (4 * x0**2), rtol=1e-6)
work = quad(lambda x: 1 / (4 * x**2), x0, np.inf)[0]
assert np.isclose(work, 1 / (4 * x0), rtol=1e-6)


# Barrier top found numerically, then thermal flux above it
def numeric_top(field, eps, strength=0.25):
    found = minimize_scalar(
        lambda x: field * x + strength * coul / (eps * x),
        bounds=(1e-3, 3 * d), method="bounded", options={"xatol": 1e-9})
    return found.x, found.fun


log_flux = []
for v in volts:
    x_top, drop = numeric_top(v / d, eps_app)
    assert x_top < d
    assert np.isclose(x_top, top_position(v / d, eps_app), rtol=1e-4)
    assert np.isclose(drop, lowering(v / d, eps_app), rtol=1e-7)
    top = phi - drop
    flux = quad(lambda e: np.log1p(np.exp(-e / kT)), top, top + 40 * kT,
                epsabs=0, epsrel=1e-9)[0]
    log_flux.append(np.log(flux))
slope_simulated = fitted_slope(np.array(log_flux))
assert abs(slope_simulated - S) < 1e-3
assert eps_app < 1 and slope_vacuum < S

# Bound charge driven by a growing field: displacement follows the force
growth, damping, resonance = 0.3, 0.5, 1.0
t_end = 40.0
motion = solve_ivp(
    lambda t, y: [y[1], np.exp(growth * t) - damping * y[1]
                  - resonance**2 * y[0]],
    (0, t_end), [0, 0], rtol=1e-9, atol=1e-10)
response = motion.y[0, -1] / np.exp(growth * t_end)
assert response > 0
assert np.isclose(response, 1 / (resonance**2 + damping * growth + growth**2),
                  rtol=1e-4)


# Tunnelling near the barrier top: WKB below it, parabolic barrier above it
def tunnel_parameter(field, eps, mass):
    curvature = coul / (2 * eps * top_position(field, eps)**3)
    return np.sqrt(curvature * hbar2_over_m / mass) / (2 * np.pi * kT)


def tunnel_factor(v, eps, mass):
    field = v / d
    x = np.linspace(0.002, d, 2500)
    barrier = phi - field * x - coul / (4 * eps * x)
    top = phi - lowering(field, eps)
    rel = np.arange(-900, 501) * 1e-3
    gap = np.clip(barrier[None, :] - (top + rel)[:, None], 0, None)
    action = 2 * trapezoid(np.sqrt(2 * mass * gap / hbar2_over_m), x, axis=1)
    quantum = 2 * np.pi * kT * tunnel_parameter(field, eps, mass)
    exponent = np.where(rel < 0, action, -2 * np.pi * rel / quantum)
    transmission = 1 / (1 + np.exp(np.clip(exponent, -600, 600)))
    supply = np.log1p(np.exp(-(top + rel) / kT))
    return trapezoid(transmission * supply, rel) / (kT * np.exp(-top / kT))


u_low = tunnel_parameter(v_low / d, eps_opt, mass_main)
parabolic_factor = np.pi * u_low / np.sin(np.pi * u_low)
factors = np.array([tunnel_factor(v, eps_opt, mass_main) for v in volts])
factors_light = np.array([tunnel_factor(v, eps_opt, mass_light) for v in volts])
assert abs(factors[0] - parabolic_factor) < 0.03
tunnel_slope = fitted_slope(np.log(factors))
tunnel_slope_light = fitted_slope(np.log(factors_light))

# Prefactor proportional to field, and reverse current
drift_slope = fitted_slope(np.log(volts))
reverse_slope = fitted_slope(np.log(-np.expm1(-volts / kT)))
slope_all = slope_opt + tunnel_slope + drift_slope + reverse_slope
slope_all_light = slope_all - tunnel_slope + tunnel_slope_light
assert max(slope_all, slope_all_light) < S
eps_drift = (slope_vacuum / (S - drift_slope))**2

# Images in both electrodes, checked against a Fourier integral
z_grid = np.linspace(0.002, 0.998, 1500)
orders = np.arange(1, 1001)


def two_plate_energy(z):
    z = np.atleast_1d(z)
    series = (z[:, None]**2 / (orders * (orders**2 - z[:, None]**2))).sum(1)
    return -coul / (2 * d) * (1 / (2 * z) + series)


z_test = 0.3
fourier = quad(lambda q: np.expm1(-2 * q * z_test)
               * np.expm1(-2 * q * (1 - z_test)) / -np.expm1(-2 * q) - 1,
               1e-9, 60, limit=200)[0]
assert np.isclose(two_plate_energy(z_test)[0], coul * fourier / (2 * d),
                  rtol=1e-4)
plates = two_plate_energy(z_grid)
two_plate_slope = fitted_slope(np.array(
    [-np.max(-v * z_grid + plates / eps_opt) / kT for v in volts]))
assert two_plate_slope < slope_opt

# Contact offset needed at each end of the range if eps = eps_opt
offsets = [v * (1 - eps_app / eps_opt) for v in (v_low, v_high)]
for v, offset in zip((v_low, v_high), offsets):
    step = 1e-5
    root = np.sqrt(v)
    ends = [lowering(((root + s)**2 - offset) / d, eps_opt) / kT
            for s in (-step, step)]
    assert np.isclose((ends[1] - ends[0]) / (2 * step), S, rtol=1e-4)

# Donor density whose charge changes the field across the film by V/d
donors = eps_static * sc.epsilon_0 * v_high / (sc.e * (d * 1e-9)**2)
nodes = 201
h = d * 1e-9 / (nodes - 1)
matrix = (np.diag(-2 * np.ones(nodes - 2)) + np.diag(np.ones(nodes - 3), 1)
          + np.diag(np.ones(nodes - 3), -1))
source = -np.ones(nodes - 2) * h**2 * sc.e * donors / (eps_static * sc.epsilon_0)
source[-1] -= v_high
potential = np.concatenate([[0], np.linalg.solve(matrix, source), [v_high]])
fields = np.diff(potential) / h
assert np.isclose(fields[0] - fields[-1], v_high / (d * 1e-9), rtol=0.02)

# Poole-Frenkel: fixed positive centre, lowering twice as large
pf_drop = numeric_top(v_high / d, eps_opt, strength=1.0)[1]
assert np.isclose(pf_drop, 2 * lowering(v_high / d, eps_opt), rtol=1e-6)
eps_pf = (2 * slope_vacuum / (S - drift_slope))**2

# Simplest repair: whole voltage across a thin layer, flat band beyond it
gain = eps_opt / eps_app
layer = d / gain
x = np.linspace(0.02, d, 20000)
layer_drop = np.array([-np.max(-v * np.minimum(x / layer, 1)
                               - coul / (4 * eps_opt * x)) for v in volts])
formula_drop = lowering(volts / layer, eps_opt)
assert np.allclose(formula_drop, S * kT * np.sqrt(volts), rtol=1e-6)
assert np.isclose(layer_drop[-1], formula_drop[-1], rtol=1e-3)
assert layer_drop[0] < 0.8 * formula_drop[0]
local = np.diff(layer_drop / kT) / np.diff(np.sqrt(volts))
u_layer = tunnel_parameter(v_high / layer, eps_opt, mass_main)

# Time to cross the barrier region against the electronic response time
x_high = top_position(v_high / d, eps_opt)
speed = np.sqrt(sc.k * T / (mass_main * sc.m_e))
transit = x_high * 1e-9 / speed * 1e15
gap_energy = 3.0
period = sc.h / (gap_energy * sc.e) * 1e15
assert transit > period

# Temperature that would give eps_opt, checked through the slope
T_needed = T * np.sqrt(eps_app / eps_opt)
assert np.isclose(np.sqrt(coul / (eps_opt * d)) / (sc.k * T_needed / sc.e), S)

print(f"Film thickness: {d:.1f} nm; temperature: {T:.0f} K")
print(f"Measured slope S: {S:.1f} V^-1/2")
print(f"Thermal energy kT: {kT:.6f} eV")
print(f"e^2/(4 pi eps0) = hartree*bohr: {coul:.5f} eV nm")
print(f"Lowering at 1 V for eps = 1: {np.sqrt(coul / d):.4f} eV")
print(f"Lowering at 1 V demanded by S: {S * kT:.4f} eV")
print(f"DEDUCED RELATIVE PERMITTIVITY: {eps_app:.4f}")
print(f"Slope from simulated flux at that value: {slope_simulated:.4f} V^-1/2")
print(f"Largest ideal slope (eps = 1): {slope_vacuum:.3f} V^-1/2")
print(f"Thickness that would give eps = 1: {d * eps_app:.2f} nm")
print(f"Driven bound charge, response (positive): {response:.4f}")
print(f"Rough optical, static permittivity: {eps_opt:.0f}, {eps_static:.0f}")
print(f"Rough barrier: {phi:.1f} eV; masses: {mass_main:.1f}, {mass_light:.1f} m_e")
print(f"Voltage range: {v_low:.2f} to {v_high:.2f} V")
print(f"Mean field range: {10*v_low/d:.2f} to {10*v_high/d:.2f} MV/cm")
print(f"Rough breakdown field: {breakdown:.1f} MV/cm")
print(f"Ideal slope, optical permittivity: {slope_opt:.3f} V^-1/2")
print(f"Barrier-top position at upper voltage: {x_high:.3f} nm")
print(f"Transit time to barrier top if at thermal speed throughout: {transit:.1f} fs")
print(f"Electronic period for rough {gap_energy:.0f} eV gap: {period:.2f} fs")
print(f"Tunnelling factor, lower voltage: {factors[0]:.3f}")
print(f"Tunnelling factor, upper voltage: {factors[-1]:.3f}")
print(f"Slope added by tunnelling (WKB, no reflection at contact): {tunnel_slope:.2f} V^-1/2")
print(f"Same for light mass: {tunnel_slope_light:.2f} V^-1/2")
print(f"Slope added by prefactor ~ field: {drift_slope:.2f} V^-1/2")
print(f"Permittivity with that prefactor only: {eps_drift:.3f}")
print(f"Slope added by reverse current: {reverse_slope:.3f} V^-1/2")
print(f"Sum of ideal slope and additions: {slope_all:.2f} V^-1/2")
print(f"Same sum for light mass: {slope_all_light:.2f} V^-1/2")
print(f"Ideal slope with both electrode images: {two_plate_slope:.2f} V^-1/2")
print(f"Temperature needed for optical permittivity: {T_needed:.1f} K")
print(f"Offset needed at lower voltage: {offsets[0]:.3f} V")
print(f"Offset needed at upper voltage: {offsets[1]:.3f} V")
print(f"Donor density spoiling uniform field: {donors * 1e-6:.2e} cm^-3")
print(f"Poole-Frenkel permittivity from ln(I/V): {eps_pf:.2f}")
print(f"Field factor g needed: {gain:.2f}")
print(f"Equivalent layer thickness d/g: {layer:.3f} nm")
print(f"Layer field at upper voltage: {10*v_high/layer:.2f} MV/cm")
print(f"Layer lowering at lower voltage, formula: {formula_drop[0]:.4f} eV")
print(f"Layer lowering at lower voltage, numerical (near electrode's image only): {layer_drop[0]:.4f} eV")
print(f"Layer local slope, least: {local.min():.1f} V^-1/2")
print(f"Layer local slope, greatest: {local.max():.1f} V^-1/2")
print(f"Layer tunnelling parameter (mostly below barrier top if > 1): {u_layer:.2f}")
print("verified")
```

Running it gives:

```
Film thickness: 10.0 nm; temperature: 300 K
Measured slope S: 20.0 V^-1/2
Thermal energy kT: 0.025852 eV
e^2/(4 pi eps0) = hartree*bohr: 1.43996 eV nm
Lowering at 1 V for eps = 1: 0.3795 eV
Lowering at 1 V demanded by S: 0.5170 eV
DEDUCED RELATIVE PERMITTIVITY: 0.5386
Slope from simulated flux at that value: 20.0000 V^-1/2
Largest ideal slope (eps = 1): 14.679 V^-1/2
Thickness that would give eps = 1: 5.39 nm
Driven bound charge, response (positive): 0.8065
Rough optical, static permittivity: 6, 30
Rough barrier: 1.0 eV; masses: 1.0, 0.4 m_e
Voltage range: 0.10 to 0.50 V
Mean field range: 0.10 to 0.50 MV/cm
Rough breakdown field: 1.0 MV/cm
Ideal slope, optical permittivity: 5.992 V^-1/2
Barrier-top position at upper voltage: 1.095 nm
Transit time to barrier top if at thermal speed throughout: 16.2 fs
Electronic period for rough 3 eV gap: 1.38 fs
Tunnelling factor, lower voltage: 1.034
Tunnelling factor, upper voltage: 1.491
Slope added by tunnelling (WKB, no reflection at contact): 0.92 V^-1/2
Same for light mass: 2.30 V^-1/2
Slope added by prefactor ~ field: 4.06 V^-1/2
Permittivity with that prefactor only: 0.848
Slope added by reverse current: 0.036 V^-1/2
Sum of ideal slope and additions: 11.01 V^-1/2
Same sum for light mass: 12.38 V^-1/2
Ideal slope with both electrode images: 5.93 V^-1/2
Temperature needed for optical permittivity: 89.9 K
Offset needed at lower voltage: 0.091 V
Offset needed at upper voltage: 0.455 V
Donor density spoiling uniform field: 8.29e+18 cm^-3
Poole-Frenkel permittivity from ln(I/V): 3.39
Field factor g needed: 11.14
Equivalent layer thickness d/g: 0.898 nm
Layer field at upper voltage: 5.57 MV/cm
Layer lowering at lower voltage, formula: 0.1635 eV
Layer lowering at lower voltage, numerical (near electrode's image only): 0.1060 eV
Layer local slope, least: 20.0 V^-1/2
Layer local slope, greatest: 35.1 V^-1/2
Layer tunnelling parameter (mostly below barrier top if > 1): 3.13
verified
```
